\section*{Non-negative implant doses for a retrograde profile by least squares}

\section{The decision and the model}

An implant recipe needs one dose for each energy. If the doses come from an unconstrained least-squares fit, some may be negative, and such a recipe cannot be run. The choice is then between setting the negative entries to zero and solving a different problem. The note derives that problem and its algorithm, and gives targets for which the unconstrained fit must fail.

Let $a_j(x)$ be the depth profile per unit dose of the implant at fixed energy $E_j$, $j=1,\dots,n$, and $N_t(x)\ge0$ the target concentration. Implants are assumed to add linearly, so damage from one does not alter the next. The doses $d_j\ge0$ minimise
\begin{equation}
F(d)=\tfrac12\int\Big(\sum_j d_ja_j-N_t\Big)^2dx=\tfrac12d^TGd-c^Td+\tfrac12\int N_t^2\,dx,
\end{equation}
where $G_{ij}=\int a_ia_j\,dx$ and $c_i=\int a_iN_t\,dx$. No physical constant enters, so the algebra is the same in atomic units. On a uniform grid of step $h$, put $A_{ij}=\sqrt h\,a_j(x_i)$ and $b_i=\sqrt h\,N_t(x_i)$; then $G=A^TA$ and $c=A^Tb$.

The $a_j$ are assumed linearly independent. Then $v^TGv=\int(\sum_jv_ja_j)^2dx>0$ for $v\ne0$, and $F$ is strictly convex.

\section{Optimality conditions}

Let $g=Gd-c$ be the gradient. Inserting $y=d+e$ into $F$ and using $G=G^T$ gives
\begin{equation}
F(y)-F(d)=g^Te+\tfrac12e^TGe .
\label{diff}
\end{equation}
A feasible $d$ is the minimiser if and only if
\begin{equation}
d_j\ge0,\qquad g_j\ge0,\qquad d_jg_j=0\quad\text{for each }j.
\label{kkt}
\end{equation}
Sufficiency: for any $y\ge0$, $g^Te=g^Ty-g^Td=g^Ty\ge0$, and the quadratic term is positive unless $y=d$. The minimiser is therefore also unique. Necessity: raising $d_j$ by a small $\epsilon$ changes $F$ by $\epsilon g_j+O(\epsilon^2)$, so $g_j\ge0$; if $d_j>0$ it can also be lowered, so $g_j=0$.

Ordinary least squares (OLS) solves $g=0$. If its doses are non-negative they satisfy (\ref{kkt}) and are the non-negative least-squares (NNLS) answer. If any is negative, the two answers differ.

\section{Active-set algorithm}

A free set $P$ holds the implants whose doses may be non-zero.

\begin{verbatim}
P = {};  d = 0
loop:
    g = A^T (A d - b)
    if g[j] >= -tol[j] for all j not in P: return d
    add to P the j outside P with the smallest g[j]
    loop:
        z = OLS solution on P, zero elsewhere
        if z[i] > 0 for all i in P: d = z; leave inner loop
        alpha = min of d[i]/(d[i]-z[i])
                over i in P with z[i] <= 0
        d = d + alpha (z - d)
        remove from P every i whose dose is now zero
\end{verbatim}

The step back needs $\alpha>0$, so the newly added implant, which starts at $d_j=0$, must not be the one that blocks. Before it is added, the residual $r=b-Ad$ is orthogonal to all columns in $P$. Split column $j$ as $a_j=a_\parallel+a_\perp$, with $a_\parallel$ in the span of those columns. The enlarged fit changes the fitted profile by $z_ja_\perp$, with
\begin{equation}
z_j=\frac{a_\perp\cdot r}{|a_\perp|^2}=\frac{a_j\cdot r}{|a_\perp|^2}=\frac{-g_j}{|a_\perp|^2}>0,
\end{equation}
because $a_\parallel\cdot r=0$. Any blocking implant is thus an old one with $d_i>0$, and $\alpha>0$.

Moving towards $z$, the minimiser on $P$, lowers the strictly convex $F$. Later inner passes cannot raise it, and each removes at least one implant. $P$ cannot become empty, since $F$ is already below $F(0)$. Each outer pass therefore ends at the minimum for its free set, with $F$ strictly lower than before. No free set recurs, and as there are $2^n$ of them the method stops. At that point $g_j=0$ on $P$ and $g_j\ge0$ elsewhere, which is (\ref{kkt}).

\paragraph{Cost.} With $m$ grid points, a gradient costs $O(mn)$ and an orthogonal solve on $p$ columns $O(mp^2)$. Forming $G$ once costs $O(mn^2)$ and reduces each solve to $O(p^3)$, but squares the condition number. For a handful of energies the orthogonal solve is cheap enough.

\section{Two implants: a negative dose in closed form}

Take Gaussian profiles of equal straggle $\sigma$ on the whole line. For centres $u,v$ with midpoint $\mu$, $(x-u)^2+(x-v)^2=2(x-\mu)^2+\tfrac12(u-v)^2$, so the overlap is
\begin{equation}
\frac{e^{-(u-v)^2/4\sigma^2}}{2\pi\sigma^2}\int e^{-(x-\mu)^2/\sigma^2}dx=\frac{K(u-v)}{2\sigma\sqrt\pi},\qquad K(y)=e^{-y^2/4\sigma^2}.
\end{equation}
The constant factor cancels from $Gd=c$. Let the implants lie a distance $s$ apart, and let the target be a unit-dose Gaussian of the same $\sigma$, a distance $t>0$ beyond the deeper one. With $q=K(s)$,
\begin{equation}
d_1+qd_2=K(s+t),\qquad qd_1+d_2=K(t).
\end{equation}
Eliminating $d_2$ and using $K(s+t)=qK(t)e^{-st/2\sigma^2}$,
\begin{equation}
d_1=\frac{K(s+t)-qK(t)}{1-q^2}=-\frac{qK(t)\,(1-e^{-st/2\sigma^2})}{1-q^2}<0 .
\label{two}
\end{equation}
The shallow implant is subtracted to push the fitted peak deeper. NNLS gives $d_1=0$, $d_2=K(t)$; the conditions hold because $g_1\propto qK(t)-K(s+t)>0$. Clipping the OLS answer instead leaves $d_2=K(t)+q|d_1|$, too large by $q|d_1|$.

For $\sigma=100$~nm, $s=200$~nm and $t=100$~nm,
\begin{equation}
d_1=-e^{-5/4}\,\frac{1-e^{-1}}{1-e^{-2}}=-0.2095,\qquad d_2=e^{-1/4}+0.2095\,e^{-1}=0.856 .
\end{equation}
The NNLS dose is $d_2=0.779$, so clipping overdoses the deep implant by 0.077 of the target dose.

Two limits matter. As $t\to0$, $d_1$ vanishes linearly in $t$. As $s\to0$ at fixed $t$, $q\to1$ and $1-q^2\approx s^2/2\sigma^2$, so $d_1\approx-(t/s)K(t)$. Two nearly equal implants then act as a derivative, with large doses of opposite sign. The normalised columns have Gram eigenvalues $1\pm q$, hence condition number $\sqrt{(1+q)/(1-q)}\approx2\sqrt2\,\sigma/s$. Energies much closer than a straggle make the doses sensitive to small errors in the target.

\section{Many implants: the sign rule}

Keep equal straggles, order the depths $R_1<\dots<R_n$, and centre the target at $t$, now an absolute depth different from every $R_j$. Then
\begin{equation}
\operatorname{sign}d_j^{\rm OLS}=(-1)^{m_j},
\label{sign}
\end{equation}
where $m_j$ is the number of implant depths strictly between $R_j$ and $t$.

\paragraph{Proof.} A sum $\sum_{j=1}^n\alpha_je^{y_jx}$ with distinct $y_j$ and non-zero $\alpha_j$ has at most $n-1$ real zeros, counted with multiplicity. For $n=1$ it has none. For larger $n$, multiply by $e^{-y_1x}$ and differentiate: $n-1$ exponentials remain, with at most $n-2$ zeros by induction, and Rolle's theorem allows one more before differentiation. Hence $\det[e^{x_iy_j}]\ne0$ for ordered, distinct $x_i$ and $y_j$, since a null vector would give a sum with $n$ zeros. Moving the $y_j$ in order to $0,1,\dots,n-1$ never makes the determinant vanish, and it ends as the Vandermonde product $\prod_{i<j}(e^{x_j}-e^{x_i})>0$. It is therefore positive throughout.

Since $K(x-y)=e^{-x^2/4\sigma^2}e^{-y^2/4\sigma^2}e^{xy/2\sigma^2}$, determinants of $K$ with ordered arguments are positive too. In Cramer's rule, column $j$ of $G$ is replaced by $c$, that is, $R_j$ by $t$ among the column arguments. Restoring their order takes $m_j$ exchanges of neighbours, each reversing the sign. \hfill$\square$

With three or more energies some $m_j$ equals 1, so at least one OLS dose is negative. With two, this happens when $t$ lies outside the pair.

\paragraph{What NNLS keeps.} For $R_k<t<R_{k+1}$, fit the target with these two implants alone. By (\ref{sign}) both doses $p,p'$ are positive. At the other depths the gradient is proportional to
\begin{equation}
H(x)=pK(x-R_k)+p'K(x-R_{k+1})-K(x-t)
\end{equation}
at $x=R_i$. Times $e^{x^2/4\sigma^2}$, this is a sum of three exponentials with at most two zeros, which are $R_k$ and $R_{k+1}$. At large $|x|$ the outermost exponents dominate, with positive coefficients, so $H>0$ outside the pair and (\ref{kkt}) holds. If $t$ lies outside all the depths, the same argument with two exponentials leaves the nearest implant alone.

For depths $0,\,1.7,\,3.2,\,5.1,\,6.6$ and $t=5.9$, in units of $\sigma$, the OLS doses are $-0.026,\,0.077,\,-0.152,\,0.593,\,0.555$. Dropping the negative ones and refitting gives $-0.018,\,0.517,\,0.590$ at depths $1.7,\,5.1,\,6.6$: one depth now separates $1.7$ from the target, so its sign has flipped. NNLS keeps the last two, at $0.515$ and $0.591$. One round of deletion is not a substitute for the algorithm.

\paragraph{Broader targets.} A Gaussian of width $\tau>\sigma$ is a positive average of width-$\sigma$ Gaussians over their centres, weighted by a Gaussian of variance $\tau^2-\sigma^2$. OLS doses are linear in the target, so contributions of both signs average and may leave every dose positive.

\section{A retrograde well with six energies}

The target has a plateau $N_s=2\times10^{16}$~cm$^{-3}$ and a peak $N_p=3\times10^{17}$~cm$^{-3}$ at $x_p=650$~nm. With $B=e^{-(x-x_p)^2/2w^2}$, it is $N_s+(N_p-N_s)B$ up to the peak and $N_pB$ beyond it. The columns are Gaussians cut at the surface without renormalisation. Straggles now differ, so (\ref{sign}) is a guide, not a theorem. Doses are in $10^{12}$~cm$^{-2}$.

\begin{center}
\begin{tabular}{rrrrrr}
keV & range & straggle & $w=180$ nm & \multicolumn{2}{c}{$w=60$ nm}\\
 & (nm) & (nm) & OLS = NNLS & OLS & NNLS\\
10 & 40 & 20 & 0.105 & 0.113 & 0.104\\
30 & 110 & 40 & 0.197 & 0.112 & 0.172\\
70 & 230 & 65 & 0.409 & 0.631 & 0.332\\
120 & 370 & 80 & 1.166 & $-0.806$ & 0\\
190 & 550 & 100 & 5.231 & 3.449 & 3.069\\
280 & 750 & 115 & 6.856 & 2.731 & 2.879
\end{tabular}
\end{center}

Misfit below means the norm of the residual divided by the norm of the target, over 0--1400~nm. The broad target is fitted to 0.061 with no active constraint. The narrow one gives a negative dose at 120~keV, the first energy outside the bracketing pair. The equal-width rule would make the 30~keV dose negative too. Fitting the peak $B$ alone does give that full alternating pattern; the plateau adds enough to turn the 30~keV dose positive, but not the one at 120~keV. The misfits are 0.557 for OLS, 0.571 for NNLS and 0.577 for clipped OLS. Clipping costs little in misfit here, but its total dose is $7.04$ against $6.56$ for NNLS, 7\% more.

At 400~nm the target is 0.20, OLS gives 0.09 and NNLS 0.41, in $10^{17}$~cm$^{-3}$. The negative dose was removing the shallow flank of the 190~keV implant. Nearer its own range it removes too much: at 370~nm the OLS terms from 70, 120, 190 and 280~keV are $0.04$, $-0.40$, $0.27$ and $0.00$ in the same unit, so the fitted concentration is about $-0.09$, which no real profile can have.

No choice of doses makes the narrow peak achievable. At 650~nm the two deep NNLS implants give
\begin{equation}
\frac{10^{12}}{\sqrt{2\pi}}\left[\frac{3.069\,e^{-1/2}}{1.00\times10^{-5}}+\frac{2.879\,e^{-(100/115)^2/2}}{1.15\times10^{-5}}\right]=1.43\times10^{17}\ \text{cm}^{-3},
\end{equation}
less than half the target. The variance of a positive mixture is the mean of the component variances plus the variance of their centres, so these two implants cannot form a peak with standard deviation below 100~nm. If the NNLS misfit is too large to accept, changing the doses cannot help: the set of implant profiles or the target must change.

The algorithm frees 190, 280, 30, 70 and 10~keV in turn and stops. The scaled slope $g_j/(|a_j||b|)$ at 120~keV is then $+0.104$, so adding that implant would worsen the fit. No implant was removed on this path, so it does not exercise the step back. Enumerating all 64 free sets gives the same doses. Halving the 2~nm grid step moves no dose by more than $4\times10^{6}$~cm$^{-2}$.

\section{Failure modes and the real process}

\paragraph{Tolerance.} Rounding leaves small non-zero slopes. The calculations here use the threshold $10^{-11}|a_j||b|$. With zero threshold, a slope that is zero in exact arithmetic but comes out slightly negative frees its implant needlessly. If rounding then gives $z_j\le0$, the step has $\alpha=0$, the implant is removed and freed again, and the loop need not stop; the termination proof above holds only in exact arithmetic.

\paragraph{Weighting.} Uniform weight counts absolute errors, so a given relative error costs less on the plateau than at the peak. Not every shallow deficit has this cause. The mean over the first 200~nm is 5--6\% below target in the two NNLS designs, and still about 5\% below with the relative weight $1/\max(N_t,N_s)^2$. The deficit lies in the first 20~nm, where the shallowest Gaussian supplies only about 0.4 of the target; from 20 to 200~nm the mean is within about 1\%. A weight $w(x)>0$ enters by multiplying the rows of $A$ and $b$ by $\sqrt{w(x_i)}$; the algorithm is unchanged, but the doses and their OLS signs may differ.

\paragraph{Very small doses.} For the narrow target, the four energies 30, 70, 190 and 280~keV already reach a misfit of 0.572. The 10~keV implant improves it by only 0.001, but without it the mean concentration over the first 60~nm falls to about a fifth of the target. It can be omitted only if the doping there does not matter.

\paragraph{Comparison with boron in silicon.} The ranges and straggles are rough values in the regime of boron in silicon. The 60~nm peak at 650~nm depth is deliberately narrower than the listed Gaussian columns can form. A skewed profile can be steeper on its deep side: the two-piece Gaussian used below has widths of about 0.47 and 1.4 straggles on the deep and shallow sides, so for it the shallow flank of the peak is the part out of reach. Real profiles are not Gaussian. With the broad-target doses held fixed, replacing each Gaussian by a two-piece Gaussian of the same mean and straggle, with a rough skewness of $-0.7$, changes the profile by 0.16 of the target norm. The size depends on the shape as well as the skewness: a Pearson~III profile with the same three moments gives about 0.10. A 5\% increase in all ranges gives 0.14. All these changes exceed the fit misfit of 0.061. Rounding the doses to the nearest $10^{11}$~cm$^{-2}$ changes the profile by only about 0.005, so calibrated columns matter more than further digits in the doses. Channelling 5\% of the ions into a 100~nm exponential tail changes the profile by 0.04, but raises the concentration at 1199~nm from $1.2\times10^{14}$ to $5.4\times10^{14}$~cm$^{-3}$. Ordinary diffusion in 10~s at 1273~K (length about 5~nm) contributes below 0.001; an assumed transient-enhanced length of 30~nm contributes 0.016. Carriers also spread across dopant changes that are abrupt on the scale of the local Debye length, which at 300~K is about 29~nm at the plateau doping and 7.5~nm at the peak doping. With the two-piece Gaussian columns the narrow target still gives a negative OLS dose at 120~keV, $-0.99\times10^{12}$~cm$^{-2}$, and NNLS still sets it to zero, while the 190~keV dose rises from 3.07 to $4.04\times10^{12}$~cm$^{-2}$. In this example the sign failure survives the change of profile shape; the individual doses do not.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Two implants: straggle 100 nm, separation 200 nm, target 100 nm beyond
  OLS doses per unit target dose: -0.2095 0.8559
  NNLS doses: 0.0000 0.7788; clipped OLS overdose 0.0771
Five implants at depths 0.0 1.7 3.2 5.1 6.6 straggles, target at 5.9
  OLS doses: -0.0264 0.0771 -0.1517 0.5932 0.5549
  Refit after dropping negatives, depths 1.7 5.1 6.6: -0.0180 0.5168 0.5903
  NNLS doses: 0.0000 0.0000 0.0000 0.5154 0.5911
Energies (keV): 10 30 70 120 190 280
Rough ranges (nm): 40 110 230 370 550 750
Rough straggles (nm): 20 40 65 80 100 115
Target: surface 2.0e+16, peak 3.0e+17 cm^-3 at 650 nm
Condition number of normalised columns: 2.12
Broad target, width 180 nm, areal dose 14.382e12 cm^-2
  OLS doses (1e12 cm^-2): 0.105 0.197 0.409 1.166 5.231 6.856
  NNLS doses (1e12 cm^-2): 0.105 0.197 0.409 1.166 5.231 6.856; total 13.965
  Relative misfit: OLS 0.0608, NNLS 0.0608, clipped OLS 0.0608
  Mean over 0-200 nm (1e17 cm^-3): target 0.2383, NNLS 0.2249
Narrow target, width 60 nm, areal dose 5.662e12 cm^-2
  OLS doses (1e12 cm^-2): 0.113 0.112 0.631 -0.806 3.449 2.731
  NNLS doses (1e12 cm^-2): 0.104 0.172 0.332 0.000 3.069 2.879; total 6.556
  Relative misfit: OLS 0.5573, NNLS 0.5712, clipped OLS 0.5774
  Mean over 0-200 nm (1e17 cm^-3): target 0.2000, NNLS 0.1895
  Scaled slopes at NNLS optimum: -0.0000 0.0000 -0.0000 0.1039 -0.0000 0.0000
  Free energies (keV): 190 ; misfit 0.7093
  Free energies (keV): 190 280 ; misfit 0.5808
  Free energies (keV): 30 190 280 ; misfit 0.5760
  Free energies (keV): 30 70 190 280 ; misfit 0.5724
  Free energies (keV): 10 30 70 190 280 ; misfit 0.5712
  Depth (nm): target, OLS, NNLS (1e17 cm^-3)
  50: 0.200 0.243 0.243
  200: 0.200 0.318 0.200
  400: 0.200 0.094 0.414
  550: 0.898 1.553 1.444
  650: 3.000 1.483 1.427
  900: 0.001 0.408 0.429
Mesh 2 to 1 nm: largest dose shift 3.5e-06 x 1e12 cm^-2
Window to 1800 nm: largest dose shift 1.4e-11 x 1e12 cm^-2
Anneal 1273 K, 10 s: diffusion length 4.73 nm (rough 0.8 cm^2/s, 3.5 eV)
Broad design, same doses: rms change / target rms; 0-200 nm mean; value at 1199 nm
  no correction: 0.0000; 0.2249; 0.00116 (1e17 cm^-3)
  skewness -0.7: 0.1576; 0.2322; 0.00000 (1e17 cm^-3)
  channelled 5%, tail 100 nm: 0.0376; 0.2187; 0.00537 (1e17 cm^-3)
  ranges +5%: 0.1381; 0.2076; 0.00394 (1e17 cm^-3)
  ordinary diffusion: 0.0007; 0.2250; 0.00118 (1e17 cm^-3)
  enhanced diffusion 30 nm: 0.0161; 0.2300; 0.00183 (1e17 cm^-3)
Narrow target, skewed columns, OLS (1e12 cm^-2): 0.098 0.139 0.551 -0.987 4.418 1.712
Narrow target, skewed columns, NNLS (1e12 cm^-2): 0.095 0.183 0.242 0.000 4.036 1.822
Debye length at surface doping, 300 K, permittivity 11.7: 28.9 nm
\end{verbatim}
